Formation dynamics of a large polaron after sudden injection at weak coupling

An electron placed suddenly in an undistorted polar crystal starts without a phonon cloud. This section derives the growth of the cloud to lowest order in the Fröhlich coupling constant α. It gives the interaction energy and the phonon number as closed functions of time, and it separates the phonons that stay with the electron from those it leaves behind.

**1. Premises and units**

The electron moves in an isotropic parabolic band of mass m and couples to one dispersionless longitudinal optical branch of angular frequency ω. The crystal is a continuum of volume V, so the phonon wavevectors q have no upper cutoff. Energies are measured in ħω, times in 1/ω and lengths in ℓ = √(ħ/2mω). In these units the kinetic energy of wavevector k is k², and the Hamiltonian is

H = p² + Σ_q a_q†a_q + Σ_q (V_q a_q e^{iq·r} + h.c.), |V_q|² = 4πα/(V q²).

With the static and high-frequency dielectric constants ε_s and ε_∞, the coupling constant in SI units is

α = (e²/4πε₀ħ) (1/ε_∞ − 1/ε_s) √(m/2ħω).

At t = 0 the state is |0; vac⟩: the electron has k = 0, and the lattice at T = 0 contains no phonon. All results below are coefficients of the first power of α at fixed t. Long-time limits are taken of these coefficients.

**2. The one-phonon amplitude**

H conserves the total momentum, which is zero. The one-phonon states reached from the initial state are therefore |−q; 1_q⟩, with the electron recoiling against the phonon. Their unperturbed energy is

Ω = 1 + q².

Let b_q(t) be the amplitude of |−q; 1_q⟩. The amplitude of the initial state is 1 + O(α), so to order √α the Schrödinger equation reads

i db_q/dt = Ω b_q + V_q*, b_q(0) = 0.

Its solution is

b_q(t) = −(V_q*/Ω)(1 − e^{−iΩt}). (1)

Two-phonon amplitudes are of order α. They change the phonon number and the interaction energy at order α², and are dropped.

**3. Momentum integrals**

The phonon number is N(t) = Σ_q |b_q|². The interaction energy is E_int(t) = 2 Re Σ_q V_q b_q, since the interaction connects the one-phonon states to the initial state. For a function f of q = |q|, the sum over modes becomes

Σ_q |V_q|² f(q) = [V/(2π)³] ∫₀^∞ 4πq² [4πα/(V q²)] f(q) dq = (2α/π) ∫₀^∞ f(q) dq.

The factor q² of the volume element cancels the 1/q² of the coupling. With |1 − e^{−iΩt}|² = 2(1 − cos Ωt), equation (1) gives

N(t) = (4α/π) ∫₀^∞ (1 − cos Ωt)/Ω² dq, (2)

E_int(t) = −(4α/π) ∫₀^∞ (1 − cos Ωt)/Ω dq. (3)

The kinetic and phonon energies together amount to Σ_q Ω|b_q|², which by (1) equals −E_int. The total energy thus stays at its initial value, zero.

**4. Closed forms**

Define, for Re a > 0,

J(a) = ∫₀^∞ e^{−aΩ}/Ω dq, K(a) = ∫₀^∞ e^{−aΩ}/Ω² dq.

Differentiation of J leaves a Gaussian integral:

dJ/da = −∫₀^∞ e^{−a(1+q²)} dq = −½ √(π/a) e^{−a}.

The function (π/2) erfc(√a) has the same derivative. Both functions vanish as a → +∞ along the real axis, hence

J(a) = (π/2) erfc(√a). (4)

Next, dK/da = −J. Consider

G(a) = (1 − 2a) erfc(√a) + 2√(a/π) e^{−a}.

The derivative of its first term is −2 erfc(√a) − (1 − 2a)e^{−a}/√(πa). The derivative of its second term is (1 − 2a)e^{−a}/√(πa). The sum is −2 erfc(√a), so (π/4)G has the derivative −J. Since K and G both vanish as a → +∞,

K(a) = (π/4) G(a). (5)

Both sides of (4) and (5) are analytic for Re a > 0. The integrands are bounded in magnitude by the integrable functions 1/Ω and 1/Ω² for Re a ≥ 0. By dominated convergence the integrals are continuous up to the imaginary axis, and a = −it may be inserted. The principal root is

√(−it) = √t e^{−iπ/4}.

The time-independent parts of (2) and (3) follow from K(0) = π/4 and J(0) = π/2. The oscillating parts are Re K(−it) and Re J(−it). Therefore

E_int(t) = −2α Re erf(√(−it)), (6)

N(t) = α [1 − Re G(−it)]
= α {1 − Re[(1 + 2it) erfc(√(−it)) + 2√(−it) e^{it}/√π]}. (7)

**5. Early times**

Set y = √a. The series erf(y) = (2/√π)(y − y³/3 + …) gives

G = 1 − 2y² + (8/(3√π)) y³ + O(y⁵).

The terms linear in y cancel. For a = −it the term −2a is imaginary and drops out of the real part, while Re a^{3/2} = t^{3/2} cos(3π/4) = −t^{3/2}/√2. Equation (7) then yields

N(t) = [4√2/(3√π)] α t^{3/2} + O(α t^{5/2}), t → 0. (8)

The first term of the error function in (6) gives E_int(t) ≈ −2α √(2t/π) in the same limit. The interaction energy starts as t^{1/2} and the phonon number as t^{3/2}.

**6. Late times**

For |arg √a| < 3π/4 and large |a|,

erfc(√a) = [e^{−a}/√(πa)] [1 − 1/(2a) + O(a^{−2})].

Here arg √a = −π/4, so the expansion applies. In G the bracket becomes

(1 − 2a)[1 − 1/(2a) + O(a^{−2})] + 2a = 2 + O(1/a).

With e^{−a} = e^{it} and a^{−1/2} = t^{−1/2} e^{iπ/4}, the leading results are

N(t) ≈ α − 2α cos(t + π/4)/√(πt), (9)

E_int(t) ≈ −2α + 2α cos(t + π/4)/√(πt). (10)

The approach to the final values is an oscillation at the phonon frequency whose envelope decays as t^{−1/2}. This power arises at q = 0, where the phase Ωt in (2) and (3) is stationary.

**7. Cloud and radiated phonons**

Equation (1) is the sum of two waves:

b_q = −V_q*/Ω + (V_q*/Ω) e^{−iΩt}.

The first is time-independent. It is the first-order one-phonon amplitude of the polaron ground state at zero total momentum, as static perturbation theory gives it with the energy denominator −Ω. Its phonon number is

N_cloud = (2α/π) ∫₀^∞ dq/Ω² = α/2.

The second wave has the same norm, so it also carries α/2 phonons. The cross term of the two waves is −(4α/π) ∫₀^∞ cos(Ωt)/Ω² dq, which is the decaying oscillation in (9). At late times the two numbers therefore add to α.

The second wave leaves the electron. Fourier transformation of its amplitude to the separation ρ of phonon and electron gives a square-integrable function that evolves with the free Hamiltonian 1 − ∇_ρ². The probability that such a free wave is found in any bounded region of ρ tends to zero as t → ∞. Because the phonon branch is dispersionless, the phonon has no group velocity, and the separation grows through the recoil of the electron.

The energies agree with this division. The static wave has kinetic plus phonon energy (2α/π) ∫₀^∞ dq/Ω = α and interaction energy −2α, in total −α, the ground-state energy to this order. The free wave carries +α, of which α/2 is phonon energy and (2α/π) ∫₀^∞ q²/Ω² dq = α/2 is recoil energy. The sum is zero, as energy conservation requires.

**8. The dressing time**

The ratios N/α and E_int/α contain no α. Any time defined by a fixed value of either ratio is thus a pure number times 1/ω. Two such times serve as measures of dressing.

Differentiation of (6) gives

dE_int/dt = −2α sin(t + π/4)/√(πt).

The interaction energy falls steadily until t = 3π/4. There it equals 1.34 times its final value −2α, so it has overshot. It consequently crosses −2α once on the way down, at t_E = 1.06, the first root of Re erfc(√(−it)) = 0.

Differentiation of (7) gives

dN/dt = −2α Im erf(√(−it)) = −2α ∫₀^t sin(s − π/4)/√(πs) ds.

This is positive for 0 < t ≤ π/4. Within that interval N reaches α/2, the phonon number of the static cloud, at t_N = 0.675. At this moment the two waves of Section 7 still overlap, so t_N marks a total phonon number and not a completed separation.

Both times lie between 1/2 and 3/2. In this sense dressing takes about 1/ω, independently of α, and is followed by the power-law tail of (9) and (10).

**9. Numerical illustration: CdTe parameters**

For zinc-blende CdTe, the values compiled by Rakita (2019) at 300 K are ε_s = 10.2, ε_∞ = 7.2 and a longitudinal optical wavenumber of 168 cm⁻¹. They enter here as fixed parameters of a model whose lattice starts in the phonon vacuum. The band mass is an assumed parameter, m = 0.1 electron masses.

The wavenumber ν̃ gives ω = 2πcν̃, hence ħω = 20.8 meV and 1/ω = 31.6 fs. The coupling constant of the model is α = 0.330.

The phonon number reaches α/2 = 0.165 after t_N/ω = 21.3 fs. The interaction energy first reaches its final value, −2αħω = −13.8 meV, after t_E/ω = 33.4 fs. Its first minimum, −18.4 meV, follows at 3π/(4ω) = 74.5 fs.

At ωt = 10, which is 316 fs after injection, the envelope 2α/√(πωt) of the lowest-order tail is 0.357 times the final phonon number α. That final number is 0.330, half of it in the cloud and half radiated. Changing the assumed mass changes α, the phonon numbers and the energies, but none of the times.